\section*{Minimum trimethylaluminium dose for a 300 mm wafer, with pumping correction}

\section{Form of the answer from dimensions}

Let a flat wafer of radius $R$ retain $\sigma$ aluminium atoms per unit area in each deposition cycle, on one face. We seek the smallest number $N_{\min}$ of precursor molecules that can supply them. Treat ``number of particles'' as a dimension of its own, beside length. Then $\sigma$ has the dimension number/length$^2$ and $R$ has the dimension length. If the minimum depends on these two quantities alone, it must have the form
\begin{equation}
N_{\min}=C\,\sigma R^2 ,
\label{eq:form}
\end{equation}
with $C$ a pure number. Temperature, pressure and reaction rate are left out by this assumption, not by dimensional analysis; the count of aluminium atoms below justifies it. Two things remain to be found: the constant $C$, which follows from geometry and from the aluminium content of a molecule, and the conditions under which a real dose approaches this form.

A reactor brings in further quantities: a pump speed $S$ (volume per time), a mean molecular speed $v$ (length per time), and a probability $s$ that a molecule striking an empty site reacts. With an exposed area $A$ they form the dimensionless group $S/(svA)$. When this group is small, pumping should be a small correction. The correction is derived below, together with the point at which it ceases to be small.

\section{Leading order: counting aluminium}

The precursor is trimethylaluminium, $\mathrm{Al(CH_3)_3}$, taken as the monomer. On a surface with hydroxyl groups it can bind through one or two oxygen atoms:
\begin{align}
\mathrm{OH^*+Al(CH_3)_3}&\rightarrow\mathrm{OAl(CH_3)_2^*+CH_4},\\
\mathrm{2\,OH^*+Al(CH_3)_3}&\rightarrow\mathrm{O_2AlCH_3^*+2\,CH_4}.
\end{align}
The star marks a surface species. The two reactions release different amounts of methane, but each binds one aluminium atom per monomer. The mixture of the two routes therefore does not affect the count.

Of $N$ monomers supplied, let $N_{\rm face}$ leave their aluminium on the coated face and let $N_{\rm lost}$ end elsewhere: on other surfaces, in the pump, or removed from the wafer later in the cycle. Then
\begin{equation}
N=N_{\rm face}+N_{\rm lost}\ge N_{\rm face},
\end{equation}
since $N_{\rm lost}$ cannot be negative. Equality requires that nothing is lost. The retained number is the density times the area of the disc,
\begin{equation}
A_{\rm w}=\int_0^R 2\pi r\,dr=\pi R^2,\qquad
N_{\min}=\sigma A_{\rm w}=\pi\sigma R^2 ,
\label{eq:min}
\end{equation}
so $C=\pi$ for the monomer. The small orientation notch is ignored.

For $R=15.0$ cm and $\sigma=3.5\times10^{14}\ \mathrm{cm^{-2}}$,
\begin{align}
A_{\rm w}&=\pi(15.0\ \mathrm{cm})^2=706.9\ \mathrm{cm^2},\\
N_{\min}&=(3.5\times10^{14}\ \mathrm{cm^{-2}})(706.9\ \mathrm{cm^2})
\approx2.5\times10^{17}.
\end{align}
Dividing by Avogadro's constant $N_{\rm A}$ gives $0.41\ \mu$mol. With the molar mass $72.09$ g/mol this is about $30\ \mu$g. If it were a gas of monomers at $300$ K, the ideal-gas relation $pV=N_{\min}k_{\rm B}T$ would give $7.7\times10^{-3}$ Torr L. In a real supply line at this temperature and a pressure of several Torr, the vapour is mostly dimer, and the same aluminium occupies only about half this gas quantity. In the hot reactor, at low pressure, equilibrium favours the monomer.

The word ``monomer'' matters. A dimer $\mathrm{Al_2(CH_3)_6}$ carries two aluminium atoms, so a purely dimeric supply would need $1.24\times10^{17}$ molecules. The amount of aluminium, and hence the mass, is unchanged.

\subsection*{Is the retained density reasonable?}

The aluminium ends in $\mathrm{Al_2O_3}$, which has two Al atoms per formula unit. Per unit area there are $\sigma/2$ formula units, with mass $\sigma M/(2N_{\rm A})$, where $M$ is the molar mass of the oxide. A film of thickness $d$ and mass density $\rho$ has mass $\rho d$ per unit area. Equating the two,
\begin{equation}
d=\frac{\sigma M}{2\rho N_{\rm A}} .
\end{equation}
With $M=101.96$ g/mol and a rough film density of $3.0\ \mathrm{g/cm^3}$, this gives $d\approx0.10$ nm per cycle, the usual order for this process. A film density 10\,\% lower would raise $d$ by about 11\,\% at the same $\sigma$, without changing the dose.

\section{The first correction: molecules lost to the pump}

\subsection{How often the gas strikes a surface}

Let the reactor gas have number density $n$, temperature $T$ and molecular mass $m$. For a Maxwell distribution, the flux $\Gamma$ onto a wall is the density times the integral of the velocity component $v_x$ towards the wall, weighted by its distribution over all molecules and restricted to $v_x>0$, since only molecules moving towards the wall can strike it:
\begin{align}
\Gamma&=n\sqrt{\frac{m}{2\pi k_{\rm B}T}}
\int_0^\infty v_x e^{-mv_x^2/(2k_{\rm B}T)}\,dv_x\nonumber\\
&=n\sqrt{\frac{m}{2\pi k_{\rm B}T}}\;\frac{k_{\rm B}T}{m}
=n\sqrt{\frac{k_{\rm B}T}{2\pi m}} .
\end{align}
The mean speed follows from $\int_0^\infty u^3e^{-au^2}du=1/(2a^2)$ with $a=m/(2k_{\rm B}T)$:
\begin{equation}
v=4\pi\left(\frac{m}{2\pi k_{\rm B}T}\right)^{3/2}
\frac12\left(\frac{2k_{\rm B}T}{m}\right)^2
=\sqrt{\frac{8k_{\rm B}T}{\pi m}} .
\end{equation}
Since $v/4=\sqrt{8k_{\rm B}T/(16\pi m)}=\sqrt{k_{\rm B}T/(2\pi m)}$, the flux is $\Gamma=nv/4$.

\subsection{Coverage and fluence}

Let $\theta$ be the retained density divided by its saturated value $\sigma$. Assume that a hit on an empty site reacts with constant probability $s$, that a hit on a filled site does nothing, and that reacted aluminium stays. A fraction $1-\theta$ of the hits finds an empty site, so
\begin{equation}
\sigma\frac{d\theta}{dt}=s\,\Gamma\,(1-\theta).
\label{eq:surface}
\end{equation}
Separate the variables and integrate from a bare surface to the final coverage $\theta$:
\begin{equation}
\int_0^\theta\frac{d\theta'}{1-\theta'}=\frac{s}{\sigma}\int\Gamma\,dt
\quad\Longrightarrow\quad
F\equiv\int\Gamma\,dt=\frac{\sigma}{s}\,L,\qquad
L\equiv\ln\frac1{1-\theta}.
\label{eq:fluence}
\end{equation}
The fluence $F$ is the number of hits per unit area. It depends on the surface chemistry and the target coverage, not on the reactor's size.

\subsection{The gas balance}

Assume next that the gas is well mixed, so that all exposed surfaces and the pump outlet see the same $n(t)$, and that all surfaces, of total area $A$, react like the wafer. Let $Q(t)$ be the number of molecules supplied per unit time and $V$ the reactor volume. Then
\begin{equation}
V\frac{dn}{dt}=Q-Sn-\sigma A\frac{d\theta}{dt}.
\label{eq:gas}
\end{equation}
The terms on the right are supply, pumping and surface uptake. Integrate over the whole pulse and the following purge. The reactor contains no precursor gas at the start or at the end, so the left side integrates to zero. With $N=\int Q\,dt$,
\begin{equation}
N=\sigma A\theta+S\int n\,dt .
\end{equation}
The remaining integral follows from the fluence, because $n=4\Gamma/v$:
\begin{equation}
S\int n\,dt=\frac{4S}{v}F=\frac{4S\sigma}{sv}L .
\end{equation}
The dose is therefore
\begin{equation}
N=\sigma A\theta+\frac{4S\sigma}{sv}\ln\frac1{1-\theta}
=\sigma A\left(\theta+\varepsilon L\right),
\qquad \varepsilon\equiv\frac{4S}{svA}.
\label{eq:dose}
\end{equation}
The volume and the pulse shape have dropped out, provided that $S$, $s$ and $v$ stay constant and the purge removes the remaining gas.

The parameter $\varepsilon$ has a direct meaning. In a gas of density $n$, the pump removes $Sn$ molecules per unit time, while a completely empty surface consumes $s(nv/4)A$. Their ratio is $\varepsilon$. This is the dimensionless group anticipated at the start, with its factor of four.

\section{Where the expansion holds}

Take $\varepsilon\to0$ at fixed $\theta<1$. The leading term of \eqref{eq:dose} is the uptake $\sigma A\theta$, and the first correction is $\sigma A\,\varepsilon L$. In this model the series stops there, since no approximation was made in integrating \eqref{eq:surface} and \eqref{eq:gas}. Equation \eqref{eq:dose} thus remains usable when the correction exceeds the leading term.

The correction is small if $\varepsilon L\ll\theta$, which is a stronger demand than $\varepsilon\ll1$ when $\theta$ is close to one. At fixed $\varepsilon>0$ the logarithm grows without bound as $\theta\to1$, so complete coverage would need an unbounded dose. To recover $N_{\min}$, three things must hold: the wafer face is the sole exposed area ($A=A_{\rm w}$), the empty fraction $\delta=1-\theta$ tends to zero, and $\varepsilon\ln(1/\delta)$ tends to zero as well.

The price of the last sites shows why. Written in terms of $\delta$, the scaled dose is $N/(\sigma A)=1-\delta+\varepsilon\ln(1/\delta)$. Filling a little more reduces $\delta$, and the number of molecules supplied per additional filled site is
\begin{equation}
-\frac{d}{d\delta}\left[1-\delta+\varepsilon\ln\frac1\delta\right]
=1+\frac{\varepsilon}{\delta}.
\end{equation}
On a nearly bare surface the price is $1+\varepsilon$. When the empty fraction has fallen to $\varepsilon$ (for $\varepsilon<1$), it is two molecules per site. Beyond that point most of any additional supply goes to the pump.

\subsection{A second limit: supplying the stoichiometric dose}

Now fix the dose instead of the coverage. Supply one molecule per site, $N=\sigma A$, with weak pumping. Equation \eqref{eq:dose} becomes
\begin{equation}
1=1-\delta+\varepsilon\ln\frac1\delta
\quad\Longrightarrow\quad
\delta=\varepsilon\ln\frac1\delta .
\end{equation}
Put $\delta=\varepsilon w$. Then $w=\ln(1/\varepsilon)-\ln w$. For small $\varepsilon$ the large term is $\Lambda=\ln(1/\varepsilon)$. Inserting $w\approx\Lambda$ in the slowly varying logarithm gives the first correction,
\begin{equation}
\delta\approx\varepsilon\left(\Lambda-\ln\Lambda\right).
\end{equation}
The empty fraction left by the stoichiometric dose vanishes with the pumping, but somewhat more slowly than $\varepsilon$ itself. The expansion converges slowly: this form lies about $16\,\%$ below the exact root at $\varepsilon=0.1$, $9\,\%$ below at $10^{-2}$ and $3\,\%$ below at $10^{-4}$.

\subsection{The price in time}

With no pump at all, a stoichiometric dose is eventually used in full, but the gas runs out together with the sites. For an instantaneous stoichiometric pulse, the number of molecules still in the gas equals the number of empty sites, so $n=\sigma A\delta/V$. Equation \eqref{eq:surface}, with $d\theta=-d\delta$, gives
\begin{equation}
\frac{d\delta}{dt}=-\frac{s}{\sigma}\,\frac v4\,
\frac{\sigma A\delta}{V}\,\delta=-\nu\delta^2,
\qquad \nu=\frac{svA}{4V}.
\end{equation}
Dividing by $\delta^2$ and integrating from $\delta(0)=1$,
\begin{equation}
\frac1\delta-1=\nu t\quad\Longrightarrow\quad \delta=\frac1{1+\nu t}.
\end{equation}
The approach to saturation is algebraic. If instead $r>1$ molecules are supplied per site, the gas holds $\sigma A(r-1+\delta)$ molecules, and $d\delta/dt=-\nu\delta(r-1+\delta)$. Once $\delta\ll r-1$, the decay is exponential with rate $\nu(r-1)$. An excess of precursor buys time, even in a reactor without pump loss.

\section{Worked example}

Take a shallow cylindrical reactor with the wafer as its floor and the back face sealed. The following values are rough but typical: volume $1.0$ L, gas temperature $473$ K, pump speed $10$ L/s. The gap is $V/A_{\rm w}=1.41$ cm and the side wall has an area of $133\ \mathrm{cm^2}$. Adding the lid,
\begin{equation}
A=2(706.9)+133\approx1547\ \mathrm{cm^2}.
\end{equation}
The mean molecular speed is $373$ m/s. The target is $\theta=0.99$, for which $L=4.605$.

The uptake by all surfaces is
\begin{equation}
\sigma A\theta=(3.5\times10^{14})(1547)(0.99)
\approx5.36\times10^{17}.
\end{equation}
For $s=10^{-3}$ the pump loss, in SI units, is
\begin{equation}
\frac{4S\sigma}{sv}L=
\frac{4(0.010)(3.5\times10^{18})}{(10^{-3})(373)}(4.605)
\approx1.73\times10^{18}.
\end{equation}
The dose is their sum, $2.27\times10^{18}$ molecules, or $9.2$ times $N_{\min}$. This ratio compares a dose for 99\,\% coverage with the bound for full coverage.

Here the ``correction'' is the larger part: $\varepsilon L/\theta=1.73/0.536\approx3.2$. The pump takes about three quarters of the supply. The example therefore lies outside the regime in which the leading term is a good estimate, although \eqref{eq:dose} still applies within the model.

For $s=10^{-2}$, with everything else fixed, the loss falls tenfold to $1.73\times10^{17}$. The dose becomes $7.09\times10^{17}$, or $2.9$ times the minimum, and $\varepsilon L/\theta\approx0.32$. The dose falls by a factor of about three rather than ten because the uptake does not depend on $s$.

The fluence shows where the loss comes from. For $s=10^{-3}$ it is $1.61\times10^{18}$ hits per $\mathrm{cm^2}$, about $4600$ per site. Since $p=nk_{\rm B}T$, the corresponding exposure is
\begin{equation}
\int p\,dt=\frac{4k_{\rm B}T}{v}F\approx8.5\times10^{-3}\ \mathrm{Torr\,s}.
\end{equation}
If the whole dose entered at once, the starting pressure would be $0.11$ Torr. With a residence time $V/S=0.10$ s, pumping alone would give an exposure of about $0.011$ Torr s. Surface uptake removes part of the gas early and brings this down to the required value.

Equation \eqref{eq:dose} was tested by integrating \eqref{eq:surface} and \eqref{eq:gas} numerically for an instantaneous pulse and searching for the dose that ends at $\theta=0.99$. Four cases were used: the two above, the first with the wafer face as the sole exposed area, and the first with $S=1$ L/s. The largest relative difference from the formula was $1.4\times10^{-8}$. The leading-order limit was tested with $S=0.01$ L/s, $s=10^{-3}$ and the wafer face alone. The dose found was $1.0071$ times the uptake, so the pump loss had shrunk to $0.7\,\%$ of it.

\section{The estimate beside a real process}

Aluminium oxide grown from trimethylaluminium at roughly $0.1$ nm per cycle and around $473$ K is a common real case, and the chosen $\sigma$ fits it. The reaction probability is the least certain input. The two values used are illustrative: going from the larger to the smaller moves the dose from $2.9$ to $9.2$ times the minimum, and a still smaller probability would raise it further, since the pump loss varies as $1/s$. Real reactors also depart from perfect mixing. In the first case, kinetic theory gives a diffusion coefficient $D$ of about $0.05\ \mathrm{m^2/s}$ at the starting pressure, so the diffusion time $R^2/4D$ is roughly $0.1$ s. This is comparable to the residence time and to the uptake time $1/\nu\approx0.07$ s, and it is longer if a carrier gas raises the pressure. For $s=10^{-2}$ the lower starting pressure shortens it to about $0.03$ s, but $1/\nu$ falls to $0.007$ s. A uniform gas density is therefore an idealisation here. Suppose the wafer is still exposed uniformly, but the time-integrated density at the outlet is $q$ times that at the surfaces. The pump loss is then multiplied by $q$. For $q=1/2$ and $s=10^{-3}$, the dose would be $(0.536+0.865)\times10^{18}\approx1.4\times10^{18}$, or $5.7$ times the minimum. A pressure drop between the reactor and the point where $S$ is defined gives $q<1$, while a flow that bypasses the wafer has $q>1$. Depletion by the surfaces cannot give $q=1/2$ here. If the volume flow is $S$ throughout, the time-integrated density at the wafer cannot exceed its inlet value $N/S$, so $N\ge1.73\times10^{18}$ and $q\ge1-0.536/1.73\approx0.69$. A depleted flow also exposes the surfaces unevenly. If the target coverage is required at the last surface before the outlet, the pump sees the same density as that surface, and the dose stays close to the well-mixed value. The reactor result is thus a rough estimate of the excess for a given $s$, not a prediction for a particular reactor.

Other surfaces change the uptake in proportion to their area, if they retain the same $\sigma$. An exposed back face adds $2.47\times10^{17}$ monomers at full coverage. The edge of a wafer about $0.775$ mm thick has an area of $7.3\ \mathrm{cm^2}$ and adds $1.0\,\%$ to the minimum. A patterned wafer needs $N_{\min}$ multiplied by the ratio of its true area to its projected area. Narrow structures may also need more fluence at their openings than \eqref{eq:fluence} gives, because molecules must first reach the bottom.

The bound and the reactor formula fail in different ways. If the precursor decomposes and growth does not saturate, \eqref{eq:surface} is wrong, but \eqref{eq:min} still holds with the density actually retained. If aluminium leaves the wafer later in the cycle, $\sigma$ must be read as the net amount, and the supply must exceed $N_{\min}$ by at least the amount removed. The figure of $2.5\times10^{17}$ monomers is thus a floor set by aluminium conservation, against which the use of precursor can be measured. In the first case above, the wafer keeps $0.99\times2.474\times10^{17}$ of $2.27\times10^{18}$ molecules, about $11\,\%$ of the supply. The remaining values are listed in the numerical output.

\section*{Computed values}
\begin{verbatim}
MINIMUM DOSE
retained Al density: 3.50e+14 atoms/cm^2
wafer radius: 15.0 cm
area of one face: 706.9 cm^2
minimum dose: 2.474e+17 monomers per cycle
same, summed over patches: 2.474e+17 monomers
amount: 0.411 umol
molar mass of TMA: 72.09 g/mol
mass: 29.6 ug
supply-line temperature: 300 K
gas quantity: 7.69e-03 Torr L
if all dimer: 1.24e+17 molecules
molar mass of Al2O3: 101.96 g/mol
film density (rough): 3.0 g/cm^3
oxide per cycle: 0.099 nm
NEGLECTED SURFACES
back face, if exposed: +2.47e+17 monomers
wafer thickness (rough): 0.775 mm
wafer edge area: 7.3 cm^2
wafer edge adds: 1.0 %
PUMPED REACTOR (rough typical values)
volume: 1.0 L
gap above wafer: 1.41 cm
side wall area: 133 cm^2
wafer + lid + side wall: 1547 cm^2
gas temperature: 473 K
mean thermal speed: 373 m/s
pump speed: 10 L/s
gas residence time: 0.10 s
target coverage: 0.99
ln(1/(1-coverage)): 4.605
uptake by all surfaces: 5.36e+17 molecules
reaction probability, case 1: 1e-03
needed fluence, case 1: 1.61e+18 hits/cm^2
needed exposure, case 1: 8.47e-03 Torr s
pump loss, case 1: 1.73e+18 molecules
dose, case 1: 2.27e+18 molecules
dose / minimum, case 1: 9.2
starting pressure, case 1: 0.11 Torr
reaction probability, case 2: 1e-02
pump loss, case 2: 1.73e+17 molecules
dose, case 2: 7.09e+17 molecules
dose / minimum, case 2: 2.9
CHECKS
coverage from random hits: 0.9900
largest dose-formula error: 1.4e-08
pump/1000, wafer only: dose/uptake = 1.0071
\end{verbatim}
